# Image charges and self-energy of a donor beneath a gated oxide

A point charge $q$ sits in silicon, relative permittivity $\epsilon_s$, at depth $d>0$. The silicon fills $z>0$, an oxide of relative permittivity $\epsilon_o$ fills $-t<z<0$, and a grounded ideal metal fills $z<-t$. The media are linear and local, the interfaces are flat, and there are no carriers in the silicon and no other charges. Bias and work-function fields are left out; in this linear model their potential simply adds.

Let $\rho$ be the lateral distance from the charge. We use

$$b=\frac{\epsilon_s-\epsilon_o}{\epsilon_s+\epsilon_o},\qquad Q=\frac{q}{4\pi\epsilon_0\epsilon_s},\qquad K=\frac{q^2}{4\pi\epsilon_0\epsilon_s}.$$

## (a) How does the layered structure reflect one lateral wave number?

**Solution.** For lateral wave number $k$, the axially symmetric solutions of Laplace's equation are $J_0(k\rho)e^{\pm kz}$. The Coulomb potential in uniform silicon is built from them:

$$\frac{Q}{\sqrt{\rho^2+(z-d)^2}}=Q\int_0^\infty J_0(k\rho)e^{-k|z-d|}\,dk.$$

The induced potential in the silicon must decay as $z\to\infty$, so its $k$ component is proportional to $e^{-kz}$. The oxide component must vanish at $z=-t$, so it is proportional to $\sinh k(z+t)$. Between the interface and the charge we therefore write, omitting the common factor $QJ_0(k\rho)$,

$$\phi_s=e^{-k(d-z)}+A e^{-k(d+z)},\qquad
\phi_o=B e^{-kd}\frac{\sinh k(z+t)}{\sinh kt}.$$

Continuity of the potential at $z=0$ gives $1+A=B$. Continuity of the normal displacement, $\epsilon\,\partial_z\phi$, gives

$$\epsilon_s(1-A)=\epsilon_o B\coth kt=\epsilon_o(1+A)\coth kt.$$

Collecting the terms in $A$,

$$A(k)=\frac{\epsilon_s-\epsilon_o\coth kt}{\epsilon_s+\epsilon_o\coth kt}.$$

For $kt\gg1$ the field does not reach the metal and $A\to b$, the value for a bare silicon–oxide interface. As $kt\to0$, $\coth kt\to\infty$ and $A\to-1$, the value for a metal; to be close to it, $kt$ must be small compared with both 1 and $\epsilon_o/\epsilon_s$. Short lateral wavelengths see the oxide, long ones the gate.

## (b) Which point charges produce the induced potential in the silicon?

**Solution.** Put $x=e^{-2kt}$, so that $\coth kt=(1+x)/(1-x)$. Multiplying numerator and denominator of $A$ by $1-x$,

$$A=\frac{(\epsilon_s-\epsilon_o)-x(\epsilon_s+\epsilon_o)}{(\epsilon_s+\epsilon_o)-x(\epsilon_s-\epsilon_o)}=\frac{b-x}{1-bx}.$$

Since $|bx|<1$, the denominator expands as a geometric series:

$$A=(b-x)\sum_{m=0}^\infty b^m x^m
=b+\sum_{n=1}^\infty(b^{n+1}-b^{n-1})x^n
=b-(1-b^2)\sum_{n=1}^\infty b^{n-1}e^{-2nkt}.$$

Each exponential, multiplied by $e^{-k(z+d)}$ and integrated with $J_0(k\rho)$, is again a Coulomb potential. Hence

$$\phi_{\rm ind}=Q\left[\frac{b}{\sqrt{\rho^2+(z+d)^2}}-(1-b^2)\sum_{n=1}^\infty\frac{b^{n-1}}{\sqrt{\rho^2+(z+d+2nt)^2}}\right].$$

The images, placed in uniform silicon, are $bq$ at $z=-d$ and $-(1-b^2)b^{n-1}q$ at $z=-(d+2nt)$, with $n=1,2,\ldots$ (for $b=0$, $b^0$ means 1). Successive images lie $2t$ apart because each further round trip through the oxide adds a path $2t$. Their charges sum to

$$q\left[b-\frac{1-b^2}{1-b}\right]=q[b-(1+b)]=-q,$$

in agreement with $A(0)=-1$. From far away the gate cancels the whole charge.

## (c) Find the oxide potential and verify the boundary conditions in real space.

**Solution.** From (b), $B=1+A=(1+b)(1-x)/(1-bx)$. Multiplying both hyperbolic sines by $2e^{-kt}$ gives

$$\frac{\sinh k(z+t)}{\sinh kt}=\frac{e^{kz}-xe^{-kz}}{1-x}.$$

The factors $1-x$ cancel in the product. Expanding $1/(1-bx)$ then yields

$$\phi_o=Q(1+b)\sum_{n=0}^{\infty}b^n\left[\frac1{\sqrt{\rho^2+(z-d-2nt)^2}}-\frac1{\sqrt{\rho^2+(z+d+2(n+1)t)^2}}\right].$$

At $z=-t$ both distances in a bracket become $\sqrt{\rho^2+(d+(2n+1)t)^2}$, so the potential vanishes on the metal.

At $z=0$ let $h_n=d+2nt$ and $s_n=\sqrt{\rho^2+h_n^2}$. Shifting the index in the second oxide term gives

$$\frac{\phi_o}{Q}=(1+b)\left[\frac1{s_0}+\sum_{n\ge1}\frac{b^n-b^{n-1}}{s_n}\right]
=\frac{1+b}{s_0}-(1-b^2)\sum_{n\ge1}\frac{b^{n-1}}{s_n}.$$

This is the silicon potential, the source contributing $1/s_0$ and the first image $b/s_0$.

For the slopes, a unit charge at height $+h$ contributes $+h/s^3$ at $z=0$ and one at $-h$ contributes $-h/s^3$. Thus

$$\frac{\partial_z\phi_s}{Q}=(1-b)\left[\frac{h_0}{s_0^3}+(1+b)\sum_{n\ge1}\frac{b^{n-1}h_n}{s_n^3}\right],$$

$$\frac{\partial_z\phi_o}{Q}=(1+b)\left[\frac{h_0}{s_0^3}+(1+b)\sum_{n\ge1}\frac{b^{n-1}h_n}{s_n^3}\right].$$

The definition of $b$ gives $\epsilon_s(1-b)=\epsilon_o(1+b)$, so the displacement is continuous. All image charges lie outside the region in which they are used. The difference $u$ of two decaying solutions would obey $\int\epsilon|\nabla u|^2\,dV=0$ and hence vanish, so the solution is unique.

## (d) Find the self-energy and bound the error of stopping the series.

**Solution.** Take as zero the energy of the same charge deep in silicon. This removes the infinite energy of the point charge in its own bulk field. Build the charge up as $\lambda q$, with $\lambda$ from 0 to 1. The induced potential is then $\lambda\phi_{\rm ind}$, and the grounded gate receives charge at zero potential, which costs no work. Therefore

$$W=\int_0^1\lambda\,q\,\phi_{\rm ind}(0,d)\,d\lambda=\tfrac12q\,\phi_{\rm ind}(0,d).$$

On the axis the distances are $2d$ and $2(d+nt)$, so

$$W(d)=\frac K4\left[\frac bd-(1-b^2)\sum_{n=1}^{\infty}\frac{b^{n-1}}{d+nt}\right].$$

One factor $1/2$ comes from the charging, the other from the doubled distance. The force confirms the first. On the axis $\phi_{\rm ind}=g(z+d)$, so the force on the charge, with the images held still, is $-qg'(2d)$. Since $W=\frac12qg(2d)$, also $-dW/dd=-qg'(2d)$.

Suppose $0<b<1$ and keep the first $N$ negative images. In the tail, $d+nt\ge d+(N+1)t$, and $\sum_{n>N}b^{n-1}=b^N/(1-b)$. The error thus obeys

$$|W-W_N|\le\frac K4\,\frac{(1+b)b^N}{d+(N+1)t}.$$

## (e) When does the self-energy change sign, and does the force change sign at the same depth?

**Solution.** First let $\epsilon_s>\epsilon_o$, so $0<b<1$. As $d\to0$ the sum in $W$ stays finite, while the first term diverges:

$$W\simeq\frac{Kb}{4d}>0.$$

The nearest image, $bq$, has the sign of the charge because $\epsilon_s>\epsilon_o$, and it repels the charge.

Now let $u=(\epsilon_s/\epsilon_o)t$, which is larger than $t$. For $d\gg u$ the integral is dominated by $k$ with $uk\ll1$; $d\gg t$ alone is not enough when $\epsilon_s\gg\epsilon_o$. Since $\tanh kt=kt+O(k^3)$,

$$A=-\frac{1-uk}{1+uk}+O(k^3)=-1+2uk-2u^2k^2+O(k^3)=-e^{-2uk}+O(k^3).$$

Using $W=\frac K2\int_0^\infty A e^{-2kd}\,dk$, we obtain

$$W\simeq-\frac{K}{4(d+u)}<0.$$

The oxide acts as a layer of silicon of thickness $u$, which has the same capacitance per area.

These limits require at least one crossing. To show that there is just one, note that

$$\frac{dA}{dx}=\frac{-(1-bx)+b(b-x)}{(1-bx)^2}=-\frac{1-b^2}{(1-bx)^2}<0.$$

As $x$ falls with $k$, $A$ rises steadily from $-1$ to $b$. It vanishes once, at $x=b$, or $k_0=\ln(1/b)/(2t)$. Define

$$H(d)=e^{2k_0d}\int_0^\infty A e^{-2kd}\,dk,
\qquad
H'(d)=-2\int_0^\infty(k-k_0)A\,e^{-2(k-k_0)d}\,dk.$$

The factors $k-k_0$ and $A$ have the same sign, so $H'<0$ and $H$ has at most one zero. $W$ has the sign of $H$, so it crosses zero at exactly one depth $d_0$: it is positive for $d<d_0$ and negative for $d>d_0$.

The force, counted positive away from the gate, is

$$F=-\frac{dW}{dd}=K\int_0^\infty kA e^{-2kd}\,dk.$$

The extra positive factor $k$ leaves the argument intact, so $F$ has at most one zero. Near the oxide $F\simeq Kb/(4d^2)>0$. Far away the series gives $4d^2F/K\to b-(1+b)=-1$. The force therefore reverses once, at a depth $d_m$ where $W$ is lowest. Beyond $d_m$ the energy rises towards zero from below, so $W(d_m)<0$ and $d_m>d_0$. Between $d_0$ and $d_m$ the self-energy is already negative, yet the charge is still pushed away from the gate. "Repulsive" and "attractive" must be assigned either to the sign of the energy or to the force.

With $s=d_0/t$, the condition $W=0$ becomes

$$b=(1-b^2)\sum_{n=1}^{\infty}\frac{b^{n-1}s}{s+n},$$

so $d_0/t$ depends on $b$ alone.

If instead $\epsilon_o\ge\epsilon_s$, then $b\le0$. In $A=(b-x)/(1-bx)$ the numerator is negative and the denominator positive for every $k$. The self-energy is negative at all depths and there is no crossing. For $b=0$ one image remains, and $W=-K/[4(d+t)]$.

## (f) Evaluate the result for an ionised donor under 5 nm of oxide.

Take a singly ionised donor, rough permittivities $\epsilon_s=11.7$ for silicon and $\epsilon_o=3.9$ for SiO$_2$, and a temperature of 4 K.

**Solution.** The contrast is $b=7.8/15.6=0.50$, and $K/4=30.77$ meV nm. At $d=10$ nm the images are $+0.5e$ at $-10$ nm, $-0.75e$ at $-20$ nm, $-0.375e$ at $-30$ nm, and so on, each negative image half the one before. Keeping four negative images,

$$W_4=30.77\left[\frac{0.5}{10}-\frac{0.75}{15}-\frac{0.375}{20}-\frac{0.1875}{25}-\frac{0.09375}{30}\right]\text{meV}=-0.904\ \text{meV}.$$

The first two terms cancel at this depth because $d=2t$ and $b=1/2$; the whole result comes from the second and later negative images. The full series gives $-0.978$ meV. With eight negative images the error is 0.0030 meV, against a bound of 0.0033 meV.

| $d$ (nm) | $W$ (meV) | $F$ (meV/nm) |
|---:|---:|---:|
| 2 | +2.87 | +3.27 |
| 3 | +0.82 | +1.25 |
| 5 | −0.49 | +0.31 |
| 10 | −0.98 | +0.008 |
| 20 | −0.83 | −0.019 |
| 50 | −0.47 | −0.007 |

The energy crosses zero at $d_0=3.9$ nm, or $0.78t$. The force reverses only at $d_m=10.7$ nm, or $2.14t$, where $W=-0.98$ meV. At 50 nm the far formula gives $-30.77/(50+15)=-0.473$ meV, within 1% of the series.

A finite-difference solution of the layered Poisson equation, integrated over $k$, gives $+2.870$ meV at 2 nm and $-0.978$ meV at 10 nm, in agreement with the series. Halving its step from 0.04 to 0.02 nm changes these values by only about $10^{-11}$ meV. The reason is a cancellation. On a grid of step $h$ the solutions are $e^{\pm\kappa z}$ with $\sinh(\kappa h/2)=kh/2$, in both media. The grid reflection is $A(\kappa)e^{-2\kappa d}$ divided by $\cosh(\kappa h/2)$, and $dk=\cosh(\kappa h/2)\,d\kappa$ removes the divisor. The integral is then independent of $h$, so the small shift does not show that the potential at each $k$ is equally accurate.

If the oxide is replaced by one with a rough permittivity of 20, at the same thickness, then $b=-0.26$. The self-energy is $-7.6$ meV at 2 nm and $-2.4$ meV at 10 nm: no repulsive region remains. This holds for a single oxide layer. If 1 nm of SiO$_2$ is left between the silicon and 4 nm of the new oxide, the self-energy at 2 nm is only $-2.3$ meV, and the force there is again repulsive.

## (g) Which neglected effects matter in a device?

**Solution.** A 5 nm oxide and a donor some 10 nm deep are in the rough range of cryogenic donor devices. One assumption that is easily broken is that of no other fields. A stray field of 0.01 MV/cm changes the energy of the ion by 10 meV over 10 nm, ten times $|W|$ there. One positive charge trapped at the interface, 31.6 nm away laterally ($n^{-1/2}$ for a density $n=10^{11}$ cm$^{-2}$), adds 1.2 meV, enough to outweigh $W$. A random layer of such charges does much more. The nearest one lies on average $1/(2\sqrt n)=15.8$ nm away laterally and adds about 4 meV at that distance. The whole layer adds on average $e^2nt/(\epsilon_0\epsilon_o)=23$ meV, with a scatter of about 7 meV from one donor site to another. If a bias draws a conducting electron layer to the interface, that layer acts as the metal. In the ideal limit $W=-K/(4d)=-3.1$ meV at 10 nm, and the repulsive region disappears. The width of the gate matters too, because long lateral wavelengths contribute so much. For a thin grounded disc centred above the donor, with oxide around and above it, $W$ at 10 nm is about $-0.63$ meV for a disc radius of 25 nm and about $+0.21$ meV for 10 nm. The values in (f) therefore need a gate much wider than the depth and the oxide thickness. $W$ is thus one contribution to the energy of the ionised donor, not its whole shift.

Corrections to the layers themselves are smaller. In a gate with screening length $\lambda$, the potential falls as $Ve^{(z+t)/\lambda}$. For slowly varying fields, and unit background permittivity in the metal, continuity of displacement gives $V/\lambda=\epsilon_oE$, with $E=\partial_z\phi_o$ at the gate, so $V=\epsilon_o\lambda E$. The oxide appears thicker by $\epsilon_o\lambda$. For a rough $\lambda=0.05$ nm this is 0.195 nm, and $d_0$ moves deeper by $0.78\times0.195=0.15$ nm. Lowering $\epsilon_s$ to a rough cold value of 11.4 moves it back by 0.13 nm.

Temperature also enters through the carriers. At 4 K the thermal energy is 0.34 meV, about a third of $|W|$ at 10 nm, and carriers from shallow donors are largely frozen out. At 300 K, with $10^{15}$ carriers per cm$^3$, the Debye length is 129 nm. This is much longer than the depth, yet the carriers still matter, because $W$ is a small remainder with a large contribution from long lateral wavelengths. In linear Debye screening, with carriers reaching up to the oxide, $W$ at 10 nm changes from $-0.98$ to about $-0.58$ meV, where the zero of energy is now the same charge deep in silicon containing these carriers. The carrier-free values above should therefore not be used under those conditions.

A neutral donor has an image energy too, because its electron and ion form a fluctuating dipole. Let the electron be displaced from the ion by $\zeta$ along $z$ and $\rho$ laterally, and now let $g(s)=\int_0^\infty Ae^{-ks}dk$. The two self-energies are $\frac K2g(2d)$ and $\frac K2g(2d+2\zeta)$. The opposite charges add $-K\int_0^\infty J_0(k\rho)Ae^{-k(2d+\zeta)}dk$. Expanding to second order with $J_0\simeq1-k^2\rho^2/4$, the constant and linear terms cancel, leaving

$$E=Kg''(2d)\left[\zeta^2-\frac{\zeta^2}{2}+\frac{\rho^2}{4}\right]=Kg''(2d)\left[\frac{\zeta^2}{2}+\frac{\rho^2}{4}\right].$$

In a hydrogenic 1s state of radius $a$, $\langle\zeta^2\rangle=a^2$ and $\langle\rho^2\rangle=2a^2$, so in first-order perturbation theory $\langle E\rangle=Ka^2\int_0^\infty k^2Ae^{-2kd}dk$. For a rough $a=2$ nm this is $+0.026$ meV at 10 nm. Higher orders in $a/d$ are not negligible here: averaging the full pair energy over the 1s density, with the electron kept at least 0.5 nm from the oxide, gives about $+0.04$ meV, some 4% of $|W|$. This average is sensitive to the rough radius: about $+0.02$ meV for $a=1.5$ nm and $+0.08$ meV for $a=2.5$ nm. These values use the static permittivity of the oxide, which the moving electron may not see in full; a rough optical value of 2.1 would raise the full average for $a=2$ nm to about $+0.08$ meV. The second-order value is positive although $W$ is negative. Since $(k-k_0)A\ge0$, we have $\int_0^\infty k^2Ae^{-2kd}dk>k_0\int_0^\infty kAe^{-2kd}dk=k_0F/K$, and $F$ is still positive at 10 nm.

Finally, the divergence $Kb/(4d)$ belongs to the sharp, local dielectric model. It cannot be trusted when $d$ approaches atomic spacings or the width of the real interface. Even at 2 and 3 nm the last digits in the table depend on a sharp interface: if the permittivity changes linearly over 0.5 nm, centred on $z=0$, $W$ falls from 2.87 to 2.78 meV and from 0.82 to 0.76 meV; at 10 nm it moves from $-0.98$ to $-0.99$ meV. The complete numerical output follows.

## Values computed for the example and the checks

```
silicon permittivity (rough): 11.7
oxide permittivity (rough): 3.9
oxide thickness t: 5.0 nm
contrast b: 0.5000
K = e^2/(4 pi eps0 eps_s): 123.07 meV nm; K/4: 30.77 meV nm
image 0 at d=10 nm: charge +0.5000 e at z = -10 nm
image 1 at d=10 nm: charge -0.7500 e at z = -20 nm
image 2 at d=10 nm: charge -0.3750 e at z = -30 nm
image 3 at d=10 nm: charge -0.1875 e at z = -40 nm
image 4 at d=10 nm: charge -0.0937 e at z = -50 nm
sum of all image charges: -1.000000 e
W at d=1 nm: +9.8946 meV; force +14.61545 meV/nm
W at d=2 nm: +2.8700 meV; force +3.26595 meV/nm
W at d=3 nm: +0.8196 meV; force +1.25434 meV/nm
W at d=5 nm: -0.4889 meV; force +0.31172 meV/nm
W at d=10 nm: -0.9777 meV; force +0.00807 meV/nm
W at d=20 nm: -0.8340 meV; force -0.01900 meV/nm
W at d=50 nm: -0.4705 meV; force -0.00709 meV/nm
zero of W, d0: 3.9124 nm; d0/t: 0.78248
minimum of W, dm: 10.7177 nm; dm/t: 2.14353
W at the minimum: -0.9805 meV
zero of A(k), k0: 0.06931 1/nm
W at 10 nm, 0 negative images: +1.53842 meV; error +2.5e+00 meV
W at 10 nm, 1 negative images: -0.00000 meV; error +9.8e-01 meV
W at 10 nm, 2 negative images: -0.57691 meV; error +4.0e-01 meV
W at 10 nm, 4 negative images: -0.90382 meV; error +7.4e-02 meV
W at 10 nm, 8 negative images: -0.97468 meV; error +3.0e-03 meV
W at 10 nm, 16 negative images: -0.97771 meV; error +7.1e-06 meV
finite-difference W at 2 nm: +2.87000 meV; shift on halving the step +2.6e-11 meV
finite-difference W at 10 nm: -0.97772 meV; shift on halving the step -9.6e-12 meV
far limit, d=500 nm: series -0.059744 meV; formula -0.059745 meV
high-permittivity oxide (20, rough): b = -0.2618
  its W at 2 nm: -7.5932 meV
  its W at 10 nm: -2.4056 meV
gate screening length (rough): 0.05 nm
  shift of d0: +0.1526 nm; estimate +0.1526 nm
cold silicon permittivity (rough): 11.4; shift of d0 -0.1324 nm
stray field 0.01 MV/cm over 10 nm: 10.00 meV
field balancing the image force at 10 nm: 0.000081 MV/cm
trap density 1e+11 cm^-2: spacing 31.6 nm
  energy of donor at 10 nm with one +e trap: 1.240 meV
W at 10 nm under a conducting interface layer: -3.077 meV
Debye length, 300 K and 1e+15 cm^-3: 129.3 nm
thermal energy at 4 K: 0.345 meV
donor Bohr radius (rough): 2.0 nm; neutral-donor image energy at 10 nm +0.0263 meV
```
